# Why interface charge barely pins an end-bonded carbon nanotube contact: a program that tests the result

```python
"""
Result under test: gap states that pin a planar metal contact barely pin the
transport barrier of an end-bonded carbon nanotube. A planar dipole layer gives
a lasting band shift; a ring of charge and its image give one falling as 1/z^2.

Symbols (energies in eV, lengths in nm):
  delta    midgap minus Fermi energy without interface charge
  v        lowering of midgap by interface charge, divided by delta
  R, d     tube radius, height of the interface charge above the metal
  hv, M    hbar times band velocity, half of the tube gap
  S        pinning factor: minus d(hole barrier)/d(delta); 1 means unpinned
  coul     e^2/(4 pi eps0)
The metal fills z < 0 and is grounded; image charges represent it.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipkm1

pi = np.pi
e, eps0 = const.e, const.epsilon_0
coul = e / (4 * pi * eps0) * 1e9
kT = const.k * 300.0 / e

# chosen inputs
R, d, hv, delta = 0.7, 0.3, 0.6, 0.15
wall = 0.34            # thickness of the bonded tube wall
Ds = 1.0               # interface states per eV and nm^2
M = hv / (3 * R)

# ---------- planar contact: formula against a Poisson solution ----------
S_planar = 1 / (1 + 4 * pi * coul * Ds * d)
n, dz = 500, 0.01
poisson = (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)) / dz**2
poisson[-1, -1] = 1 / dz**2          # zero field deep inside
sheet = np.zeros(n)
sheet[29] = 4 * pi * coul * Ds / dz  # node at z = d
v_plane = np.linalg.solve(poisson + np.diag(sheet), sheet)
assert abs(v_plane[-1] - (1 - S_planar)) < 1e-6
assert abs(v_plane[-1] - v_plane[100]) < 1e-6


# ---------- ring potential and its far field ----------
def ring(s):
    """Potential on the tube wall per unit charge, axial distance s."""
    q = s**2 + 4 * R**2
    return 2 * ellipkm1(s**2 / q) / (pi * np.sqrt(q))


angle = 2 * pi * np.arange(400) / 400
direct = np.mean(1 / np.sqrt(1.0 + 4 * R**2 * np.sin(angle / 2)**2))
assert abs(direct / ring(1.0) - 1) < 1e-10
zf = 15.0
far = 2 * d * (1 / zf**2 + (d**2 - 3 * R**2) / zf**4)
assert abs((ring(zf - d) - ring(zf + d)) / far - 1) < 1e-3


# ---------- lateral extent makes the step persist ----------
def disc_step(a, z):
    """Disc potential divided by the infinite-plane step, z >> d."""
    return 1 - z / np.sqrt(a**2 + z**2)


a_disc, z_obs = 100.0, 10.0
disc_num = quad(lambda r: r / 2 / d * (
    1 / np.sqrt(r**2 + (z_obs - d)**2)
    - 1 / np.sqrt(r**2 + (z_obs + d)**2)), 0, a_disc, limit=200)[0]
assert abs(disc_num / disc_step(a_disc, z_obs) - 1) < 5e-3
pitch = 2.0
ix = np.arange(-50, 51) * pitch
X, Y = np.meshgrid(ix, ix)
inside = X**2 + Y**2 <= a_disc**2
X, Y = X[inside], Y[inside]
array_pot = 0.0
for th in 2 * pi * np.arange(12) / 12:
    r2 = (X + R * np.cos(th) - R)**2 + (Y + R * np.sin(th))**2
    array_pot += np.sum(1 / np.sqrt(r2 + (z_obs - d)**2)
                        - 1 / np.sqrt(r2 + (z_obs + d)**2)) / 12
plane_pot = 4 * pi * d / pitch**2
array_ratio = array_pot / plane_pot
single_ratio = (ring(z_obs - d) - ring(z_obs + d)) / plane_pot
assert abs(array_ratio / disc_step(a_disc, z_obs) - 1) < 0.01
assert single_ratio < 0.02 * array_ratio


# ---------- lattice check of tunnelling and gap states ----------
def chain_green(cells, right_lead):
    """Zero-energy Green function of a dimerized chain on a uniform lead."""
    bonds = np.tile([1.01, 0.99], cells)[:-1]
    inv = -(np.diag(bonds, 1) + np.diag(bonds, -1)).astype(complex)
    inv[0, 0] += 1j
    if right_lead:
        inv[-1, -1] += 1j
    return np.linalg.inv(inv)


M_lat, v_lat = 0.02, np.sqrt(1.01 * 0.99)
T_lattice = 4 * abs(chain_green(50, True)[0, -1])**2
T_midgap = 1 / np.cosh(1.0)**2       # length 3R, where M L / hv = 1
assert abs(T_lattice / T_midgap - 1) < 0.03   # lattice end effect, order M
ldos = -np.diag(chain_green(400, False)).imag / pi
ldos = ldos.reshape(-1, 2).sum(axis=1)
for j in (0, 25, 60):
    expect = np.exp(-2 * M_lat * (j + 0.5) / v_lat) / (pi * v_lat)
    assert abs(ldos[j] / expect - 1) < 0.03

# ---------- axial polarizability from band eigenvectors ----------
alpha = 8 * pi * R**2 * coul / (9 * hv)
sx, sz = np.array([[0, 1], [1, 0]]), np.array([[1, 0], [0, -1]])
alpha_num = 0.0
for j in range(1, 200):
    if j % 3 == 0:
        continue
    kk = np.linspace(-20, 20, 801) * j * M / hv
    ham = hv * kk[:, None, None] * sx + j * M * sz
    en, vec = np.linalg.eigh(ham)
    gap = en[:, 1] - en[:, 0]
    dip = hv * np.einsum('ka,ab,kb->k', vec[:, :, 1], sx, vec[:, :, 0]) / gap
    alpha_num += 4 * coul * np.sum(2 * dip**2 / gap) * (kk[1] - kk[0]) / 2 / pi
assert abs(alpha_num / alpha - 1) < 0.005     # subband sum cut at j = 200

# ---------- self-consistent potential along the tube ----------
h, N = 0.1, 1200
z = (np.arange(N) + 0.5) * h
xg, wg = np.polynomial.legendre.leggauss(8)
offs = np.arange(1, 2 * N + 1) * h
cell = np.empty(2 * N + 1)
cell[1:] = ring(offs[:, None] + xg * h / 2) @ wg / 2
cell[0] = (np.log(16 * R / h) + 1) / (pi * R)
self_num = quad(ring, 0, h / 2)[0] / (h / 2)
assert abs(cell[0] / self_num - 1) < 2e-3
i = np.arange(N)
G = h * (cell[abs(i[:, None] - i)] - cell[i[:, None] + i + 1])
lap = (np.eye(N, k=1) + np.eye(N, k=-1) - 2 * np.eye(N)) / h**2
lap[0, 0] = -3 / h**2                # metal face half a cell away
lap[-1, -1] = -1 / h**2              # free far end
G_lap = G @ lap


def solve_tube(states, pol, kappa=1.0):
    """v(z) for gap states per eV and nm, tube polarizability pol."""
    resp = coul / kappa * G * states
    mat = np.eye(N) + resp - pol / kappa * G_lap
    return np.linalg.solve(mat, resp.sum(axis=1))


N_ring = Ds * 2 * pi * R * wall
band = [2, 3]                        # cells from 0.2 to 0.4 nm
ring_states = np.zeros(N)
ring_states[band] = N_ring / (2 * h)
migs = 4 / (pi * hv) * np.exp(-2 * M * z / hv)
N_migs = np.sum(migs) * h

# one-variable ring feedback against the full solution
G_ring = G[:, band].sum(axis=1) / (2 * h)
G_self = G_ring[band].mean()
v_formula = N_ring * coul * G_ring / (1 + N_ring * coul * G_self)
v_ring = solve_tube(ring_states, 0.0)
assert np.all(abs(v_ring[20:200] / v_formula[20:200] - 1) < 0.05)
v_limit = G_ring / G_self            # infinitely many ring states

states = ring_states + migs
v_nopol = solve_tube(states, 0.0)
v_full = solve_tube(states, alpha)
v_ten = solve_tube(10 * ring_states + migs, alpha)
v_highk = solve_tube(states, alpha, 20.0)


def far_ratio(v):
    """Computed v at 60 nm over the dipole law of the gap-state charge."""
    moment = np.sum(states * (1 - v) * z) * h
    return np.interp(60.0, z, v) * 60.0**2 / (2 * coul * moment)


assert abs(far_ratio(v_nopol) - 1) < 0.01
# polarization corrects the law by order 12 alpha ln(z/R)/z^2, about 5 percent
assert abs(far_ratio(v_full) - 1) < 0.12


# ---------- transmission and effective hole barrier ----------
def back_transfer(E, midgap, u, w):
    """Carry a two-component band state from the far end to the metal."""
    u, w = u.astype(complex), w.astype(complex)
    for a in midgap[::-1]:
        eps = E - a
        k = np.sqrt((M**2 - eps**2 + 0j)) / hv
        c, s = np.cosh(k * h), np.sinh(k * h) / k * 1j / hv
        u, w = c * u - s * (eps + M) * w, c * w - s * (eps - M) * u
    return u, w


one = np.ones(1)
us, ws = back_transfer(0 * one, np.zeros(21), one, one)
T_slab = 2 / (abs(us[0] + ws[0])**2 / 2)
assert abs(T_slab / T_midgap - 1) < 1e-9
xq, wq = np.polynomial.legendre.leggauss(200)
x_max = np.sqrt(0.7)
xq, wq = (xq + 1) * x_max / 2, wq * x_max / 2


def barrier(midgap):
    """Effective hole barrier from the thermal average of transmission."""
    E = midgap[-1] - M - xq**2
    eps = E - midgap[-1]
    u, w = np.ones_like(E), np.sqrt((eps - M) / (eps + M))
    u0, w0 = back_transfer(E, midgap, u, w)
    incoming, outgoing = abs(u0 + w0)**2 / 2, abs(u0 - w0)**2 / 2
    assert np.allclose((incoming - outgoing) / (2 * w), 1, rtol=1e-5)
    T = 2 * w / incoming
    thermal = 1 / (4 * kT * np.cosh(E / (2 * kT))**2)
    g = np.sum(wq * 2 * xq * T * thermal)
    return kT * np.log(1 / g - 1)


def pinning(v, lift=0.0):
    lo, hi = delta - 0.005, delta + 0.005
    return (barrier(lo * (1 - v) + lift) - barrier(hi * (1 - v) + lift)) / 0.01


flat = np.zeros(N)
planar = np.full(N, 1 - S_planar)
phi_free = barrier(delta * (1 - flat))
phi_planar = barrier(delta * (1 - planar))
phi_tube = barrier(delta * (1 - v_full))
S_free, S_plane_tr = pinning(flat), pinning(planar)
S_tube, S_nopol = pinning(v_full), pinning(v_nopol)
S_ten, S_highk = pinning(v_ten), pinning(v_highk)
image = coul / (4 * z)
S_image = pinning(v_full, np.minimum(image, M))
S_planar_ten = 1 / (1 + 40 * pi * coul * Ds * d)
assert abs(S_free - 1) < 0.03 and abs(S_plane_tr - S_planar) < 0.02
assert S_tube > 0.5 and S_tube > 2.5 * S_planar
assert S_nopol > 0.5 and S_image > 0.5
assert S_ten > 2 * S_planar_ten and S_highk > S_tube
assert phi_tube - phi_free < 0.5 * (phi_planar - phi_free)

# ---------- sizes of neglected effects ----------
holes = 4 / (pi * hv) * quad(
    lambda q: 1 / (1 + np.exp((np.sqrt(M**2 + q**2) - delta) / kT)), 0, 2)[0]
V_holes = coul * holes * np.interp(20.0, z, G.sum(axis=1))
filling = np.arcsin(delta / M) / (delta / M)
V_full = delta * v_full
field = max(V_full[0] / (h / 2), np.max(abs(np.diff(V_full))) / h) * 10
dop, kap, mass = 1e23, 10.0, 0.3     # per m^3, relative, electron masses
W = np.sqrt(2 * kap * eps0 * delta / (e * dop))
V_dep = e * dop * W * d * 1e-9 / eps0
E00 = const.hbar / 2 * np.sqrt(dop / (mass * const.m_e * kap * eps0))

print(f"tube radius R = {R} nm; hbar v = {hv} eV nm")
print(f"tube gap 2M = {2*M:.3f} eV; kT = {kT:.4f} eV")
print(f"unpinned midgap offset delta = {delta} eV")
print(f"interface states = {Ds*1e14:.1e} per eV cm2, height {d} nm")
print(f"bonded wall thickness = {wall} nm")
print(f"planar S = {S_planar:.3f}; lasting V/delta = {1-S_planar:.3f}")
print(f"planar lasting shift = {delta*(1-S_planar):.4f} eV")
print(f"tube array (radius {a_disc:.0f} nm, pitch {pitch} nm) at "
      f"{z_obs:.0f} nm:")
print(f"  potential / infinite-plane step (fixed charge, no polariz.) = {array_ratio:.3f}")
print(f"  disc formula = {disc_step(a_disc, z_obs):.3f}")
print(f"  one tube alone / same step = {single_ratio:.5f}")
print(f"ring states on tube = {N_ring:.3f} per eV")
print(f"metal-induced states on tube, lowest subband = {N_migs:.3f} per eV")
print(f"their decay length = {hv/(2*M):.3f} nm")
print(f"axial polarizability per length = {alpha:.3f} nm2")
print("V/delta on tube: z(nm), ring only, ring limit, no polariz., full")
for zz in (1.0, 2.0, 5.0, 10.0, 20.0):
    row = [np.interp(zz, z, q) for q in (v_ring, v_limit, v_nopol, v_full)]
    print(f"  {zz:4.0f}  " + "  ".join(f"{q:.4f}" for q in row))
print(f"largest V/delta, full model = {v_full.max():.3f} at "
      f"{z[v_full.argmax()]:.2f} nm")
print(f"V at 60 nm / dipole law: no polariz. {far_ratio(v_nopol):.3f}, "
      f"full {far_ratio(v_full):.3f}")
print(f"midgap transmission over 3R = {3*R:.1f} nm: {T_midgap:.3f}")
print(f"  same from lattice chain: {T_lattice:.3f}")
print(f"band-edge hole barrier, unpinned = {M-delta:.4f} eV")
print(f"band-edge hole barrier, planar = {M-S_planar*delta:.4f} eV")
print(f"effective barrier, no interface charge = {phi_free:.4f} eV")
print(f"effective barrier, tube = {phi_tube:.4f} eV")
print(f"effective barrier, planar lineup = {phi_planar:.4f} eV")
print(f"rise by interface charge: tube {phi_tube-phi_free:.4f} eV, "
      f"planar {phi_planar-phi_free:.4f} eV")
print(f"transport S: no charge {S_free:.3f}, planar {S_plane_tr:.3f}")
print(f"transport S, tube full model (no free carriers) = {S_tube:.3f}")
print(f"transport S, tube without polarization = {S_nopol:.3f}")
print(f"tenfold interface states: S tube {S_ten:.3f}, "
      f"planar {S_planar_ten:.3f}")
print(f"transport S, tube in permittivity 20 = {S_highk:.3f}")
print(f"image lowering at 3 nm, unscreened = {coul/12:.3f} eV")
print(f"transport S, tube with unscreened image shift of both bands = {S_image:.3f}")
print(f"thermal holes far in tube = {holes:.5f} per nm")
print(f"  their potential at 20 nm, density held fixed = {V_holes:.4f} eV")
print(f"nonlinear / linear gap-state charge = {filling:.3f}")
print(f"peak axial field on tube (local polarizability, doubtful near metal) = {field:.2f} MV/cm")
print(f"planar doping = {dop*1e-6:.0e} cm-3, permittivity {kap:.0f}, "
      f"mass {mass} m_e")
print(f"  depletion width for {delta} eV = {W*1e9:.1f} nm")
print(f"  depletion-charge shift across d, without interface-state response = {V_dep:.4f} eV")
print(f"  tunnelling energy E00 = {E00*1e3:.2f} meV")
print("every check passed")
```

Output:

```
tube radius R = 0.7 nm; hbar v = 0.6 eV nm
tube gap 2M = 0.571 eV; kT = 0.0259 eV
unpinned midgap offset delta = 0.15 eV
interface states = 1.0e+14 per eV cm2, height 0.3 nm
bonded wall thickness = 0.34 nm
planar S = 0.156; lasting V/delta = 0.844
planar lasting shift = 0.1267 eV
tube array (radius 100 nm, pitch 2.0 nm) at 10 nm:
  potential / infinite-plane step (fixed charge, no polariz.) = 0.900
  disc formula = 0.900
  one tube alone / same step = 0.00628
ring states on tube = 1.495 per eV
metal-induced states on tube, lowest subband = 2.227 per eV
their decay length = 1.050 nm
axial polarizability per length = 3.284 nm2
V/delta on tube: z(nm), ring only, ring limit, no polariz., full
     1  0.1708  0.2371  0.6946  0.3574
     2  0.0667  0.0925  0.5661  0.3685
     5  0.0134  0.0185  0.1812  0.2256
    10  0.0035  0.0048  0.0365  0.0875
    20  0.0009  0.0012  0.0083  0.0209
largest V/delta, full model = 0.375 at 1.55 nm
V at 60 nm / dipole law: no polariz. 1.002, full 1.084
midgap transmission over 3R = 2.1 nm: 0.420
  same from lattice chain: 0.426
band-edge hole barrier, unpinned = 0.1357 eV
band-edge hole barrier, planar = 0.2624 eV
effective barrier, no interface charge = 0.1541 eV
effective barrier, tube = 0.1875 eV
effective barrier, planar lineup = 0.2807 eV
rise by interface charge: tube 0.0334 eV, planar 0.1266 eV
transport S: no charge 0.998, planar 0.156
transport S, tube full model (no free carriers) = 0.774
transport S, tube without polarization = 0.766
tenfold interface states: S tube 0.676, planar 0.018
transport S, tube in permittivity 20 = 0.971
image lowering at 3 nm, unscreened = 0.120 eV
transport S, tube with unscreened image shift of both bands = 1.006
thermal holes far in tube = 0.00123 per nm
  their potential at 20 nm, density held fixed = 0.0138 eV
nonlinear / linear gap-state charge = 1.053
peak axial field on tube (local polarizability, doubtful near metal) = 1.42 MV/cm
planar doping = 1e+17 cm-3, permittivity 10, mass 0.3 m_e
  depletion width for 0.15 eV = 40.7 nm
  depletion-charge shift across d, without interface-state response = 0.0221 eV
  tunnelling energy E00 = 3.39 meV
every check passed
```
